# Vacancy Ionization Energy from the Half-Occupied Eigenvalue and Its Curvature, part 2

How well does the eigenvalue of a half-occupied vacancy level give the ionization energy, and how much does its leading correction help? The test case is the neutral oxygen vacancy in MgO, which holds two electrons of opposite spin in one cavity level. The spin-down electron is removed with the ions fixed, so the ionization energy $I=E(0)-E(1)$ is vertical. Energies are in eV, and the electron is sent to the zero of the potential.

The occupation $f$ of the spin-down level falls from 1 to 0, and $x=f-\tfrac12$. $E(f)$ is the self-consistent energy and $\varepsilon(f)=dE/df$ is the level's eigenvalue, in the local spin-density approximation (LDA) and in Hartree–Fock alike. Primes on $\varepsilon$ denote derivatives with respect to $f$. Integration gives

$$
E(1)-E(0)=\int_0^1\varepsilon(f)\,df,\qquad
I=-\int_0^1\varepsilon(f)\,df. \tag{5}
$$

For smooth $\varepsilon$, expansion about the midpoint gives

$$
I=-\varepsilon(\tfrac12)-\frac{\varepsilon''(\tfrac12)}{24}-\frac{\varepsilon''''(\tfrac12)}{1920}-\cdots . \tag{8}
$$

Errors are an estimate of $I$ minus the direct energy difference, within the same functional and basis.

In LDA the spin-down density vanishes as $f\to0$. For a fixed spin-down orbital $\phi$, the exchange part of the eigenvalue is

$$
\varepsilon_{\rm x}(f)=-Af^{1/3},\qquad
A=\left(\frac6\pi\right)^{1/3}\int|\phi|^{8/3}d^3r, \tag{9}
$$

$$
\varepsilon_{\rm x}''(f)=\frac29Af^{-5/3}. \tag{10}
$$

For the pure curve $f^{1/3}$, the errors in its integral are $0.0437$ from the midpoint alone, $0.0143$ with the $1/24$ term, and $0.0078$ with the $1/1920$ term as well. The Vosko–Wilk–Nusair correlation used here has a cube root that opposes that of exchange.

A linear dielectric around the vacancy, of net charge $q=1-f$, lowers the energy by $Pq^2$, with $P$ a positive constant. For a rigid orbital this changes $I$ by $-P$ and adds nothing to $\varepsilon''$.

### The model

Six Mg$^{2+}$ ions surround the vacancy at the rough Mg–O distance of $2.10$ Å. Effective core potentials represent their inner electrons, so the two cavity electrons are the only ones treated explicitly. The other ions are point charges of $\pm2$ in a cube reaching four Mg–O distances from the vacancy. Charges on its faces, edges and corners are weighted by $\tfrac12$, $\tfrac14$ and $\tfrac18$, which makes the perfect crystal neutral. The array gives a Madelung constant of $1.7477$, against $1.7476$ from a separate, rapidly convergent series.

The orbitals are built from five Gaussians at the vacancy and a double-zeta basis on the Mg ions, restricted to full cubic symmetry. In the neutral state, $91\%$ of the level's density lies within $2.10$ Å of the vacancy centre, and its root-mean-square radius is $1.5$ Å. It is a cavity state and not an orbital of one ion.

This depends on the restricted basis. The positive point charges beyond the six Mg ions have no core potential to keep electrons out. Compact basis functions placed on them would produce a spurious state far below the cavity level. The basis used here has no such functions, so the results describe the cavity state in this basis and have no complete-basis limit.

### The numbers

The LDA eigenvalues are

$$
\varepsilon(1)=-2.826,\qquad \varepsilon(\tfrac12)=-6.340,\qquad \varepsilon(0)=-8.826\ \text{eV}.
$$

The level falls by $6.00$ eV as it empties. The Coulomb part of $\varepsilon$ includes the repulsion of the level's charge with itself, which shrinks with $f$ and which the local exchange cancels only in part. This is not the whole fall. With the orbitals frozen at their half-occupied form, the self-repulsion contributes $10.187$ eV and exchange $-5.842$ eV. Correlation adds $2.499$ eV, because its spin-down potential deepens as the cavity becomes spin-polarized, and relaxation of the orbitals accounts for the remaining $-0.844$ eV. In exchange-only LDA the level falls by only $3.31$ eV. At the midpoint the second derivative is $1.035$ eV. The correction and the corrected ionization energy are

$$
\frac{1.035}{24}=0.043\ \text{eV},\qquad
I\simeq6.340-0.043=6.297\ \text{eV}.
$$

Two separate self-consistent calculations, one of the neutral and one of the ionized vacancy, give $6.293$ eV. The error falls from $0.047$ eV to $0.004$ eV.

Two tests examine the steps behind this agreement. The slope of $E(f)$ was taken by central differences of half-width $0.005$ at $f=0.3$ and $f=0.8$, in LDA and in Hartree–Fock. It agreed with the eigenvalue to within $10^{-5}$ eV. The integral of $\varepsilon$, evaluated at ten occupations with $f=t^3$ to remove the cube-root singularity, gave $6.293$ eV, the same as the direct difference.

The coefficient $1/24$ can be tested on LDA energies away from the singular end. On an interval of width $w$ centred on $f=\tfrac12$, the integral of $x^2/2$ is $w^3/24$ and that of $x^4/24$ is $w^5/1920$. Hence

$$
E\!\left(\tfrac{1+w}2\right)-E\!\left(\tfrac{1-w}2\right)
=w\,\varepsilon(\tfrac12)+\frac{w^3}{24}\varepsilon''(\tfrac12)+\frac{w^5}{1920}\varepsilon''''(\tfrac12)+\cdots .
$$

For $w=0.4$ the left side is $E(0.7)-E(0.3)=-2.53327$ eV. The midpoint term alone misses it by $-0.00275$ eV. The curvature term is $0.4^3\times0.0431=0.00276$ eV, and it reduces the error to about $0.00001$ eV.

### Where the curvature comes from

Freezing the orbitals at their half-occupied form separates the causes. With fixed orbitals, the one-electron part of $\varepsilon$ is constant and the Coulomb part is linear in $f$. Any frozen curvature therefore comes from exchange and correlation, and the rest of the full curvature is due to relaxation of the orbitals:

$$
\varepsilon''(\tfrac12)=
\underbrace{4.12}_{\text{exchange}}
-\underbrace{1.86}_{\text{correlation}}
-\underbrace{1.23}_{\text{relaxation}}
=1.03\ \text{eV}.
$$

The small total is a difference of larger parts. By (10), the exchange part fixes $A=4.12/(\tfrac29\,2^{5/3})=5.84$ eV. Multiplying the errors of the pure cube root by this $A$ gives the errors that frozen exchange would cause by itself. They are compared here with three self-consistent treatments:

| Error in eV | midpoint | with 1/24 | with both |
|---|---:|---:|---:|
| frozen exchange | 0.255 | 0.084 | 0.045 |
| exchange-only LDA | 0.186 | 0.077 | 0.044 |
| full LDA | 0.047 | 0.004 | 0.005 |
| Hartree–Fock | −0.023 | −0.003 | −0.001 |

In exchange-only LDA, orbital relaxation changes the midpoint error noticeably. The errors that remain after the corrections are close to those of the frozen cube root. The slow convergence in that row is thus largely accounted for by the singular end of the path.

In full LDA the last term does not help: the error goes from $0.0039$ to $0.0045$ eV. The error of each estimate is linear in the function $\varepsilon(f)$, so the frozen-exchange error can be subtracted from the total. Between the last two columns the frozen-exchange error falls by $0.038$ eV. The negative error from all other contributions shrinks by nearly the same amount, and the small net change happens to be upward. The accuracy of the LDA midpoint therefore rests partly on cancellation, and should not be assumed for another defect or functional.

The cube root also survives self-consistency. If $\varepsilon(f)-\varepsilon(0)$ is proportional to $f^{1/3}$, an eightfold increase of $f$ doubles the increment. For $f=10^{-6}$, $8\times10^{-6}$ and $6.4\times10^{-5}$, the second increment is $1.98$ times the first.

The strict cube root belongs to this two-electron model. In a real oxide, spin-down electrons of the surrounding ions also reach into the cavity. With such a background density $n_b$, the local exchange potential varies as $(n_b+f|\phi|^2)^{1/3}$, which has a finite slope at $f=0$ wherever $n_b>0$. The singular end is then rounded off.

### Hartree–Fock as a smooth case

With one orbital per spin, the spin-down electron has a Coulomb self-energy $\tfrac12f^2J$, where $J$ is the self-repulsion integral of its orbital. Its exchange energy is $-\tfrac12f^2J$, and the two cancel. For frozen orbitals $\varepsilon$ is therefore constant, and the whole variation of $\varepsilon$ with $f$ comes from relaxation. There is no cube root.

The midpoint gives $5.381$ eV, and $\varepsilon''/24=-0.020$ eV. By (8) the correction now raises the result:

$$
I\simeq5.381+0.020=5.401\ \text{eV},
$$

against a direct difference of $5.404$ eV. The next term adds $0.002$ eV and reduces the error further. The $0.9$ eV between the LDA and Hartree–Fock ionization energies is far larger than either curvature correction. An accurate evaluation of (5) says nothing about the accuracy of the functional.

### Obtaining the second derivative

The simplest estimate uses three occupations:

$$
\varepsilon''(\tfrac12)\simeq\frac{\varepsilon(\tfrac12+s)-2\varepsilon(\tfrac12)+\varepsilon(\tfrac12-s)}{s^2}.
$$

The choice $s=\tfrac12$ needs only the two end states and the midpoint. Here it gives

$$
4\left(-2.826-8.826+2\times6.340\right)=4.11\ \text{eV},
$$

four times the true midpoint curvature. The resulting estimate, $6.340-4.11/24=6.169$ eV, is too low by $0.12$ eV and is worse than the uncorrected midpoint. The end value at $f=0$ carries the singularity into the difference.

A small $s$ avoids this but amplifies noise. If each eigenvalue is uncertain by $\delta$, the second difference is uncertain by at most $4\delta/s^2$, and the correction by at most $\delta/(6s^2)$. For $s=0.1$ this is about $17\delta$, so eigenvalues converged to $10^{-4}$ eV keep the correction within $0.002$ eV. The values quoted above come from seven occupations spaced by $0.06$ around the midpoint.

### Beside the real material

MgO serves here as a simple relative of the defective oxides used in memory devices. The Mg–O distance is close to that of the crystal, but several parts of the model are far from a real film. The largest of the omissions estimated here is the electronic polarization of the surrounding oxide. The field of a unit charge outside a sphere of radius $R$ stores the energy $e^2/(8\pi\epsilon_0\epsilon_rR)$ in a medium of relative permittivity $\epsilon_r$. With $R=2.10$ Å and a rough fast permittivity of 3, the gain relative to vacuum is

$$
P=\frac{e^2}{8\pi\epsilon_0R}\left(1-\frac13\right)\simeq2.3\ \text{eV}.
$$

This would lower the LDA ionization energy from $6.3$ to about $4.0$ eV. For a rigid orbital it leaves the $1/24$ term unchanged, as shown in the first half. The change caused by deformation of the orbital has not been calculated.

Slow displacement of the ions, with a rough static permittivity of 10, contributes a further $0.8$ eV by the same formula. It does not belong to the vertical energy, but it matters for thermal emission, in which the lattice has time to respond.

A field $F$ lowers the barrier for escape from the positively charged vacancy left behind. The potential energy $-e^2/(4\pi\epsilon_0\epsilon_rr)-eFr$ has its maximum at $r_m=\sqrt{e/(4\pi\epsilon_0\epsilon_rF)}$, where both terms equal $-eFr_m$. The lowering is therefore $2eFr_m$, or $0.44$ eV at $1$ MV/cm with $\epsilon_r=3$. This is ten times the LDA curvature correction.

The correction of $0.043$ eV is nevertheless larger than the thermal energy of $0.026$ eV at 300 K. If an activation energy were shifted by this amount at fixed prefactor, the emission rate would change by a factor $e^{0.043/0.026}\simeq5$.

The numerical changes tested are smaller than the polarization energy, but not all are smaller than the curvature correction. A cube reaching three Mg–O distances instead of four changes the direct $I$ by $-0.009$ eV, and cubes reaching six or eight distances change it by $-0.002$ eV, so the last digit quoted for $I$ depends on the size of the array. Eight cavity Gaussians instead of five change it by $-0.015$ eV and raise the $1/24$ term by $0.004$ eV. The second derivative itself then rises from $1.03$ to $1.13$ eV, mostly through its relaxation part. One more p shell and one d shell on each Mg ion, with exponents $0.35$ and $0.2$, raise the direct $I$ by $0.11$ eV but together change the $1/24$ term by less than $0.001$ eV. This last figure is a cancellation: the p shell alone changes the term by $-0.003$ eV and the d shell alone by $+0.002$ eV. The small LDA error after correction therefore describes the expansion in this basis, not the accuracy of a prediction for MgO. No band edge was calculated, so $I$ is not a trap depth.

### When the result fails

If the level being emptied crosses another, or the electron jumps to a different site at some $f$, then $\varepsilon(f)$ may have a kink or a step. The integral (5) can still be taken piece by piece if the energy is continuous, but a Taylor series about $f=\tfrac12$ does not see beyond the break. A degenerate level may split or lose its symmetry when partly filled, and then the path itself must be specified.

The treatment of spin also fixes the final state. If both spins of the cavity level are forced to share the occupation equally, the total $N$ runs from 2 to 1 and the midpoint is $N=\tfrac32$. The formula then approximates the ionization energy that leads to an ion without spin polarization, which is a different final state from the one treated here.

Where such a break is suspected, a few eigenvalues along the path will reveal it more reliably than the midpoint alone. The direct difference $E(0)-E(1)$ remains the reference against which the expansion is judged. The remaining digits are in the numerical output below.

## Numbers as computed

```
Mg-O distance (rough input): 2.10 angstrom
Madelung constant, array: 1.74772 (no unit)
Madelung constant, series: 1.74756 (no unit)
level density inside Mg distance, f=1: 0.914 (fraction)
rms radius of level, f=1: 1.506 angstrom
LDA eigenvalue at f=1: -2.8260 eV
LDA eigenvalue at f=1/2: -6.3401 eV
LDA eigenvalue at f=0: -8.8264 eV
LDA second derivative at f=1/2: 1.0350 eV
LDA second derivative / 24: 0.0431 eV
LDA fourth derivative / 1920: -0.0006 eV
LDA I, direct energy difference: 6.2931 eV
LDA I, minus integral of eigenvalue: 6.2931 eV
LDA I, half-occupied eigenvalue only: 6.3401 eV
LDA I, with 1/24 term: 6.2969 eV
LDA I, with 1/24 and 1/1920 terms: 6.2975 eV
LDA error, eigenvalue only: 0.0470 eV
LDA error, with 1/24 term: 0.0039 eV
LDA error, with both terms: 0.0045 eV
LDA E(0.7)-E(0.3): -2.533274 eV
same, error of eigenvalue only: -0.002747 eV
same, error with 1/24 term: 0.000013 eV
same, error with both terms: 0.000007 eV
second derivative, frozen exchange: 4.1215 eV
second derivative, frozen correlation: -1.8583 eV
second derivative, orbital relaxation: -1.2282 eV
small-f increment ratio (cube root: 2): 1.981 (no unit)
exchange-only I, direct: 4.8530 eV
exchange-only error, eigenvalue only: 0.1862 eV
exchange-only error, with 1/24 term: 0.0766 eV
exchange-only error, with both terms: 0.0441 eV
HF second derivative / 24: -0.019718 eV
HF fourth derivative / 1920: -0.002335 eV
HF I, direct energy difference: 5.40401 eV
HF I, half-occupied eigenvalue only: 5.38130 eV
HF I, with 1/24 term: 5.40102 eV
HF error, eigenvalue only: -0.022706 eV
HF error, with 1/24 term: -0.002988 eV
largest slope-eigenvalue mismatch: 0.000009 eV
full pyscf energy minus this solver: -0.000252 eV
cube-root curve: exact area: 0.75000 (no unit)
cube-root curve: midpoint: 0.79370 (no unit)
cube-root curve: with 1/24 term: 0.76430 (no unit)
cube-root curve: with both terms: 0.75777 (no unit)
smaller array: change of direct I: -0.0089 eV
smaller array: change of 1/24 term: -0.0001 eV
larger basis: change of direct I: -0.0149 eV
larger basis: change of 1/24 term: 0.0038 eV
rough fast dielectric constant (input): 3.0 (no unit)
rough static dielectric constant (input): 10.0 (no unit)
neglected electronic polarization, rough: 2.29 eV
neglected lattice relaxation, rough: 0.80 eV
field for barrier lowering (input): 1.0 MV/cm
neglected field lowering, rough: 0.44 eV
thermal energy at 300 K: 0.0259 eV
```
